\section*{Splitting of the specular beam by a regular staircase of steps}

\section*{The staircase and its two sums}

\textbf{Q.} I am told that a stepped surface splits the specular beam in two at the out-of-phase condition. But out of phase means that neighbouring terraces cancel. Why should anything be left to split?

\textbf{A.} They cancel in one direction, and we need the intensity in the neighbouring directions too. Let straight steps run along $y$ and descend along $+x$, each of height $d$. A terrace carries $N$ identical scatterers at spacing $a$ along $x$. Crossing a step may shift the registry sideways by a fraction $f$ of $a$, so the horizontal period, which I call the terrace width, is $L=(N+f)a$. Scatterer $j$ of terrace $n$ sits at
\[
x=nL+ja,\qquad z=-nd,\qquad 0\le j<N,\quad 0\le n<M .
\]
I use the kinematic, or single-scattering, approximation: each scatterer sees the undisturbed incident wave and scatters it once. I also let only the exposed layer scatter, elastically. With waves $e^{i\mathbf k\cdot\mathbf r}$, a scatterer at $\mathbf r$ is excited with phase $\mathbf k_{\rm in}\cdot\mathbf r$, and its wave reaches a distant detector with the further phase $-\mathbf k_{\rm out}\cdot\mathbf r$. The total is $-\mathbf q\cdot\mathbf r$ with $\mathbf q=\mathbf k_{\rm out}-\mathbf k_{\rm in}$. Intensity does not change under complex conjugation, so I may sum $e^{+i\mathbf q\cdot\mathbf r}$. The straight edges impose $q_y=0$ for the beams considered here, and
\[
A=\sum_{n=0}^{M-1}\sum_{j=0}^{N-1}e^{iq_x(nL+ja)-iq_znd}
=\Big(\sum_{j=0}^{N-1} e^{ijq_xa}\Big)\Big(\sum_{n=0}^{M-1} e^{in\psi}\Big),
\qquad \psi=q_xL-q_zd .
\]
The sum factorises because every terrace is the same.

\textbf{Q.} Then do both sums.

\textbf{A.} Both are geometric. Since $1-e^{i\beta}=-2i\,e^{i\beta/2}\sin(\beta/2)$,
\[
\Big|\sum_{j=0}^{N-1}e^{ij\alpha}\Big|^2
=\left|\frac{1-e^{iN\alpha}}{1-e^{i\alpha}}\right|^2
=\frac{\sin^2(N\alpha/2)}{\sin^2(\alpha/2)} .
\]
Dividing by $(NM)^2$, the intensity when all scatterers add in phase, gives
\begin{equation}
\frac{|A|^2}{(NM)^2}=F(q_x)\,G(\psi),\quad
F=\frac{\sin^2(Nq_xa/2)}{N^2\sin^2(q_xa/2)},\quad
G=\frac{\sin^2(M\psi/2)}{M^2\sin^2(\psi/2)} .
\label{FG}
\end{equation}
$F$ belongs to one terrace and is broad, with a width of order $2\pi/L$. $G$ belongs to the stack of terraces. For large $M$ it is sharply peaked, with height 1, wherever $\psi=2\pi m$ for integer $m$.

\section*{Where the peaks go}

\textbf{Q.} So where are they when the terraces are out of phase?

\textbf{A.} Out of phase means $q_zd=(2p+1)\pi$ with integer $p$. Hold $q_z$ there and vary $q_x$. The condition $\psi=2\pi m$ becomes
\begin{equation}
q_xL=(2p+1)\pi+2\pi m ,
\label{odd}
\end{equation}
so $q_xL$ is an odd multiple of $\pi$. The orders nearest the centre are $q_x=+\pi/L$ and $q_x=-\pi/L$, and their separation is
\[
\Delta q_x=\frac{2\pi}{L}.
\]
At $q_x=0$ your cancellation holds: $G=\sin^2(M\pi/2)/M^2$, which is zero for even $M$ and $1/M^2$ for odd $M$. Moving to $q_x=\pm\pi/L$ adds a phase $\pm\pi$ from one terrace to the next, and this undoes the alternating sign.

\textbf{Q.} The staircase descends to one side. Why should the two peaks be equal?

\textbf{A.} The direction of descent enters through $\psi$, and $G=1$ at both peaks. Their heights are therefore $F(\pi/L)$ and $F(-\pi/L)$. Both sines in $F$ change sign with $q_x$ and both are squared, so $F$ is even and the heights agree for any $f$. The magnitude $|\mathbf q|$ is also the same for both, so an isotropic atomic form factor does not disturb the equality.

\textbf{Q.} Equation~(\ref{odd}) allows $\pm3\pi/L$ as well. That is more than two peaks.

\textbf{A.} Yes, and the claim has to be worded accordingly: the two strongest peaks around the specular direction are equal and $2\pi/L$ apart, with weaker ones outside them as long as $|q_x|$ stays well below $2\pi/a$, where $F$ returns to 1. For large $N$ at fixed $f$ we have $Na\to L$ and $\sin(q_xa/2)\to q_xa/2$, hence
\[
F\to\left[\frac{\sin(q_xL/2)}{q_xL/2}\right]^2,
\qquad
F\!\left(\frac{(2m+1)\pi}{L}\right)\to\frac{4}{\pi^2(2m+1)^2}.
\]
Each main peak has $4/\pi^2\approx0.405$ of the in-phase height, and the next pair is nine times weaker. The first number has a simple origin. Across one terrace the phase runs through $\pi$, so the contributions form a half circle, whose chord is $2/\pi$ of its arc. This is the ratio of amplitudes, and its square is the intensity ratio $4/\pi^2$.

\textbf{Q.} How much of the total do the weak peaks take?

\textbf{A.} Take $f=0$, where the orders $q_m=(2m+1)\pi/(Na)$ repeat after $N$ of them. Summing $F$ over one set gives
\[
\sum_{m=0}^{N-1}F(q_m)=\frac1{N^2}\sum_{j,j'}e^{i\pi(j-j')/N}
\sum_{m=0}^{N-1}e^{2\pi im(j-j')/N}=\frac{1}{N^2}\,N\cdot N=1 ,
\]
because the sum over $m$ is $N$ for $j=j'$ and zero otherwise. In phase, the central peak alone has height 1, so the same total has been redistributed. The main pair holds $2/[N^2\sin^2(\pi/2N)]$, which tends to $8/\pi^2\approx0.811$. About 19\% goes to the outer orders.

\textbf{Q.} What if I miss the out-of-phase condition slightly?

\textbf{A.} Put $q_zd=(2p+1)\pi+\varepsilon$ with $|\varepsilon|<\pi$. The two inner orders, $m=-p$ and $m=-p-1$, move to
\[
q_x=\frac{\varepsilon+\pi}{L},\qquad q_x=\frac{\varepsilon-\pi}{L}.
\]
They are still $2\pi/L$ apart, but they sample $F$ at different distances from the centre. For large $N$ both numerators are $\sin^2[(\varepsilon\pm\pi)/2]=\cos^2(\varepsilon/2)$, so
\begin{equation}
\frac{\text{weaker height}}{\text{stronger height}}
=\left(\frac{\pi-|\varepsilon|}{\pi+|\varepsilon|}\right)^2 .
\label{ratio}
\end{equation}
In this limit the heights are equal at $\varepsilon=0$ and nowhere else in the range. As $|\varepsilon|\to\pi$ one peak reaches the centre with full height and the other dies out: this is the in-phase case.

\section*{A finite number of terraces}

\textbf{Q.} You let $M$ be large. A single terrace cannot show a splitting.

\textbf{A.} Indeed, for $M=1$ we have $G=1$, and $F$ has its main peak at the centre. For finite $M\gg1$ the slope of $F$ pulls each maximum inward. Near the right-hand peak write $q_x=\pi/L+\delta$ and $u=\delta L/2$. From $\ln(\sin t/t)\approx-t^2/6$,
\[
\ln G=2\ln\frac{\sin Mu}{M\sin u}\approx-\frac{(M^2-1)u^2}{3}
=-\frac{(M^2-1)L^2\delta^2}{12}.
\]
The maximum of $\ln F+\ln G$ satisfies $(\ln F)'-(M^2-1)L^2\delta/6=0$. For large $N$,
\[
(\ln F)'=L\left(\cot\frac{q_xL}{2}-\frac{2}{q_xL}\right)_{q_x=\pi/L}=-\frac{2L}{\pi},
\qquad
\delta=-\frac{12}{\pi(M^2-1)L}.
\]
The left-hand peak moves inward equally, so the separation changes by the fraction $\delta/(\pi/L)=-12/[\pi^2(M^2-1)]$.

\section*{Numbers for an electron beam}

\textbf{Q.} Put in a surface I might grow.

\textbf{A.} I take rough values typical of GaAs(001) miscut by about one degree: $a=0.40$~nm, $d=0.28$~nm, $N=40$ and $f=1/2$. Then
\[
L=40.5\times0.40=16.20~\text{nm},\qquad
\frac{2\pi}{L}=0.388~\text{nm}^{-1}.
\]
For the peak height, $q_xa/2=0.19393\times0.40/2=0.03879$, and
\[
F=\left[\frac{\sin(40\times0.03879)}{40\sin(0.03879)}\right]^2=0.416 ,
\]
close to $4/\pi^2$. The next pair has height 0.046. Adding the scatterers explicitly for $M=20$ and locating the maxima gives a separation 0.29\% below $2\pi/L$; the estimate above gives $12/(\pi^2\times399)=0.30\%$. For $M=10$ the separation is $0.3833~\text{nm}^{-1}$, about 1.2\% low.

\textbf{Q.} My screen records angles, not $q_x$ at fixed $q_z$.

\textbf{A.} The answer then depends on the direction of the beam. First send it parallel to the step edges, at grazing angle $\theta_i$. Since $q_y=0$, the outgoing wave keeps the component $k\cos\theta_i$ along the edges. It gains $\pm\pi/L$ across them, and energy conservation fixes the rest:
\[
q_z=k\sin\theta_i+\sqrt{k^2\sin^2\theta_i-(\pi/L)^2}.
\]
Both signs give the same $q_z$, so both peaks can meet the out-of-phase condition together. Set $q_z=Q=3\pi/d=33.66~\text{nm}^{-1}$ and $s=k\sin\theta_i$. Squaring $Q-s=\sqrt{s^2-(\pi/L)^2}$ gives
\[
Q^2-2Qs=-\left(\frac{\pi}{L}\right)^2,\qquad
s=\frac{Q^2+(\pi/L)^2}{2Q}=16.83~\text{nm}^{-1}.
\]
At 15~keV the relativistic wave number is $k=632.05~\text{nm}^{-1}$ and the wavelength is $\lambda=0.009941$~nm, so $\theta_i=1.53^\circ$. The azimuthal splitting is
\[
2\arctan\frac{\pi}{Lk\cos\theta_i}\approx\frac{2\pi}{Lk}=\frac{\lambda}{L}
=\frac{0.009941}{16.20}=0.614~\text{mrad},
\]
or 0.18~mm on a screen 300~mm away.

\textbf{Q.} That is tiny. How carefully must I set the incidence angle?

\textbf{A.} An error of 1~mrad changes $q_zd$ by $\varepsilon\approx2kd\cos\theta_i\times10^{-3}=0.354$. Equation~(\ref{ratio}) then gives a height ratio of 0.64, and the full $F$ gives 0.645. The separation in $q_x$ is unaffected, but the equality is delicate. A Gaussian beam with an assumed rms angular spread of 0.5~mrad would merge the two peaks: two equal Gaussians show a dip between them only if they are more than two rms widths apart, here 1.0~mrad.

\textbf{Q.} Then I will send the beam down the staircase, where grazing exit stretches the pattern.

\textbf{A.} It does, but $q_z$ now changes along the scan. With exit angle $\theta_f$,
\[
q_x=k(\cos\theta_f-\cos\theta_i),\qquad q_z=k(\sin\theta_f+\sin\theta_i),
\]
\[
\frac{d\psi}{d\theta_f}=-k\,(L\sin\theta_f+d\cos\theta_f).
\]
Choose $\theta_i=26.63$~mrad, so that the specular direction $\theta_f=\theta_i$ has $q_zd=3\pi$ and $\psi=-3\pi$. The neighbouring orders have $\psi=-2\pi$ and $-4\pi$. To first order their angular separation is
\[
\frac{2\pi}{k(L\sin\theta_i+d\cos\theta_i)}
=\frac{6.283}{272.6+176.9}=14.0~\text{mrad}.
\]
Solving $\psi=2\pi m$ without linearising gives exit angles of 18.98 and 33.14~mrad, hence 14.2~mrad. Converting $2\pi/L$ at fixed $q_z$ would drop the second term in the denominator and give 23.0~mrad, about 63\% too much relative to 14.2.

The heights are 0.766 and 0.717, neither equal nor near 0.41. At the two exit angles $q_x$ is about $0.110$ and $-0.123~\text{nm}^{-1}$. Both lie inside $\pm\pi/L=\pm0.194~\text{nm}^{-1}$, where $F$ is larger. This scan shows a split beam, but not the equal pair at fixed $q_z$. The pair is not alone either: the order $\psi=0$, the mirror reflection from the average surface, leaves at $\theta_f=-8.0$~mrad, below the terrace plane but above the average surface, with height 0.37 in this model. All these heights assume that every scatterer is lit equally, whereas at this incidence each step casts a geometric shadow $d/\tan\theta_i=10.5$~nm long on a terrace of 16.2~nm. Shadowing changes the heights but not the angles.

\section*{Irregular steps and strong scattering}

\textbf{Q.} No grown surface has terraces of one width.

\textbf{A.} Let the widths $w$ be independent, with mean $L$, and treat a terrace as continuous, which needs $q_xa\ll1$. Out of phase, terrace $n$ carries the sign $S=(-1)^n$. Integrating $\int S\,e^{iqx}dx$ by parts, with $q=q_x$, leaves the jumps of $S$ at the steps $x_n$, each equal to $2(-1)^n$. Apart from the two ends,
\[
|A|^2=\frac{4}{q^2}\Big|\sum_n(-1)^ne^{iqx_n}\Big|^2 .
\]
Steps that are $r$ terraces apart contribute on average $(-\chi)^r$, where $\chi=\langle e^{iqw}\rangle$. There are $1/L$ steps per unit length, so the intensity per length is
\begin{equation}
I=\frac{4}{Lq^2}\Big[1+2\,\mathrm{Re}\sum_{r\ge1}(-\chi)^r\Big]
=\frac{4}{Lq^2}\,\mathrm{Re}\,\frac{1-\chi}{1+\chi}
=\frac{4}{Lq^2}\,\frac{1-|\chi|^2}{|1+\chi|^2}.
\label{dis}
\end{equation}
For a Gaussian spread of standard deviation $0.20L$, the maxima of (\ref{dis}) are $0.992\times2\pi/L$ apart, and each has a full width at half height of 6\% of $2\pi/L$. The splitting survives well.

\textbf{Q.} Does it survive any disorder?

\textbf{A.} No. Place the steps at random, all still descending, so that the widths follow the exponential law $e^{-w/L}/L$. Then $\chi=1/(1-iqL)$, and
\[
1-|\chi|^2=\frac{q^2L^2}{1+q^2L^2},\qquad
|1+\chi|^2=\frac{4+q^2L^2}{1+q^2L^2},\qquad
I=\frac{4L}{4+q^2L^2}.
\]
This is a single peak at $q_x=0$. The mean miscut is the same, yet the splitting has gone: steps alone do not produce it, and their spacing must be more regular than random placement. Modest regularity is enough for two maxima, but not for the separation $2\pi/L$: the law $4w\,e^{-2w/L}/L^2$, with standard deviation $0.71L$, gives two maxima only $0.58\times2\pi/L$ apart, with a dip of 17\% between them.

\textbf{Q.} And can single scattering be trusted for electrons at grazing incidence?

\textbf{A.} Not for the heights. The motion normal to the surface has an energy of 10.5~eV, below a rough inner potential of 15~eV, so the crystal is no weak perturbation. The positions stand on firmer ground. Displacing an infinite regular staircase by $(L,-d)$ reproduces it, while the incident wave acquires the phase $\mathbf k_{\rm in}\cdot(L,-d)$. The complete scattered field must acquire the same phase, so each outgoing beam obeys $\mathbf q\cdot(L,-d)=2\pi m$, which is $\psi=2\pi m$ again, however strong the scattering. Equality of the heights used the even function $F$, which is a single-scattering result. The staircase has no mirror symmetry in $x$ that would restore it.

\textbf{Q.} What may I then conclude about a real GaAs surface?

\textbf{A.} If the terraces are regular, the separation at fixed $q_z$ gives their width, $L=2\pi/\Delta q_x$. For the values used here, a 20\% independent Gaussian spread of widths lowers the separation by 0.8\%. The figure depends on the shape of the distribution (0.3\% for a gamma law of the same spread) and grows quickly for broader ones: 9\% for a law of the form $w^2e^{-cw^2}$, whose spread is $0.42L$. Having 20 coherent terraces lowers it by 0.3\%, but with the beam along the edges this needs an angular spread of order $\lambda/(20L)\approx0.03$~mrad, far below the 0.5~mrad assumed above. Reading angles from a down-staircase scan as if $q_z$ were fixed does far more harm. A real surface also reconstructs, which replaces the row of identical scatterers by a larger cell. This alters $F$ and the heights, but leaves the positions alone if the reconstruction repeats identically from terrace to terrace. The numerical output below lists the values behind these estimates.

\section*{Computed values}
\begin{verbatim}
scatterer spacing a = 0.40 nm, step height d = 0.28 nm
scatterers per terrace N = 40, registry shift f = 0.5
terrace width L = 16.20 nm
miscut angle = 0.990 deg
out-of-phase q_z (q_z d = 3 pi) = 33.660 1/nm
peak position pi/L = 0.19393 1/nm
peak separation 2 pi/L = 0.38785 1/nm
separation from atom sum, M = 10: 0.38332 1/nm
separation from atom sum, M = 20: 0.38671 1/nm
separation from atom sum, M = 40: 0.38757 1/nm
relative change of separation, M = 20: -0.00294
height of each main peak / in-phase peak = 0.4155
large-N limit 4/pi^2 = 0.4053
height of each peak at 3 pi/L = 0.0462
height at q_x = 0, out of phase, M = 20: below 1e-15
in-phase side peak at 2 pi/L (from f) = 1.56e-04
main-pair share of zone sum, f = 0: 0.8110
large-N limit 8/pi^2 = 0.8106
beam energy = 15 keV, k = 632.05 1/nm
wavelength = 0.009941 nm
Beam parallel to step edges:
  incidence angle = 1.5259 deg
  azimuthal splitting = 0.6139 mrad
  splitting on screen at 300 mm = 0.184 mm
  assumed beam spread = 0.5 mrad, spread/splitting = 0.81
  incidence error 1 mrad: eps = 0.354 rad
  weaker/stronger peak height then = 0.645
Beam down the staircase:
  incidence angle = 26.631 mrad
  exit angles = 18.976 and 33.137 mrad
  splitting = 14.162 mrad
  fixed-q_z estimate = 23.045 mrad
  heights (low, high exit) = 0.766, 0.717
Terrace-width spread = 0.20 L:
  separation of maxima / (2 pi/L) = 0.9923
  full width at half height / (2 pi/L) = 0.0618
energy of normal motion = 10.48 eV
assumed rough inner potential = 15 eV
\end{verbatim}
